# Integration radius for the topological charge of a Belavin-Polyakov polar skyrmion

## The half-charge circle

Consider a polar texture in a plane. The polarization points straight down at the centre, turns steadily as one moves outward, and points straight up far away. On a circle of radius $R$ it lies in the plane, so $P_z=0$ there. Going once around any centred circle, the in-plane component also turns once.

Draw the direction of $\mathbf P$ at each point as a point on a unit sphere. The centre of the texture gives the south pole and the circle $r=R$ gives the equator. The disc $r<R$ therefore covers the southern hemisphere once, which is half the sphere. The topological charge counts how much of the sphere is covered, so this disc holds half of the charge, whatever the detailed profile between centre and circle.

To collect 99 percent, the disc must grow until the uncovered cap around the north pole has one percent of the sphere's area. How far out that happens depends on how slowly the polarization approaches the vertical. The tail of the profile decides the answer.

## Charge inside a disc

Let $\mathbf u=\mathbf P/|\mathbf P|$, with $\mathbf P$ nowhere zero, and write

$$
\mathbf u=(\sin\theta\cos\Phi,\ \sin\theta\sin\Phi,\ \cos\theta),\qquad \Phi=\varphi+\gamma .
$$

Here $\theta(r)$ is the angle from the upward axis, $\varphi$ is the polar angle in the plane, and $\gamma$ is a constant, the helicity. The boundary values are $\theta(0)=\pi$ and $\theta(\infty)=0$. The charge is

$$
Q=\frac1{4\pi}\int \mathbf u\cdot(\partial_x\mathbf u\times\partial_y\mathbf u)\,dx\,dy .
$$

With the unit vectors $\mathbf e_\theta$ and $\mathbf e_\Phi$ on the sphere, $\partial_i\mathbf u=(\partial_i\theta)\,\mathbf e_\theta+\sin\theta\,(\partial_i\Phi)\,\mathbf e_\Phi$. Since $\mathbf e_\theta\times\mathbf e_\Phi=\mathbf u$,

$$
\mathbf u\cdot(\partial_x\mathbf u\times\partial_y\mathbf u)
=\sin\theta\,(\partial_x\theta\,\partial_y\Phi-\partial_y\theta\,\partial_x\Phi).
$$

Now insert $\partial_x\theta=\theta' x/r$, $\partial_y\theta=\theta' y/r$, $\partial_x\Phi=-y/r^2$ and $\partial_y\Phi=x/r^2$. The bracket becomes $\theta'(x^2+y^2)/r^3=\theta'/r$. The charge inside radius $r$ is then

$$
Q(r)=\frac1{4\pi}\int_0^r \frac{\sin\theta\,\theta'}{s}\,2\pi s\,ds
=\frac12\Big[-\cos\theta\Big]_0^r
=-\frac{1+\cos\theta(r)}2 .
$$

The last step uses $\cos\theta(0)=-1$. The total is $Q=-1$; the minus sign belongs to the core-down arrangement with the in-plane component turning in the same sense as $\varphi$. Reversing either the core or the sense of turning flips the sign. The enclosed fraction is

$$
f(r)=\frac{1+\cos\theta(r)}2 .
$$

It depends only on the direction of the polarization at the rim. Setting $\cos\theta=0$ recovers the opening case, $f=1/2$. Setting $f=0.99$ requires $\cos\theta=0.98$, a tilt of $11.48^\circ$ from the vertical.

The magnitude of the polarization does not enter. If $\mathbf P=p\,\mathbf u$ with $p>0$ varying in space, then $\partial_i\mathbf P=(\partial_i p)\mathbf u+p\,\partial_i\mathbf u$. In the triple product $\mathbf P\cdot(\partial_x\mathbf P\times\partial_y\mathbf P)$, each term containing a derivative of $p$ has $\mathbf u$ as two of its factors and vanishes. What remains is $p^3\,\mathbf u\cdot(\partial_x\mathbf u\times\partial_y\mathbf u)$, and division by $|\mathbf P|^3$ removes $p$.

## The Belavin-Polyakov profile

Suppose that the energy comes from isotropic gradients of the direction alone, with fixed $|\mathbf P|$. Per unit thickness of the layer it is

$$
E=\frac\kappa2\int|\nabla\mathbf u|^2\,dx\,dy
=\pi\kappa\int_0^\infty\left(\theta'^2+\frac{\sin^2\theta}{r^2}\right)r\,dr ,
$$

because $|\nabla\Phi|^2=1/r^2$. Completing the square gives

$$
E=\pi\kappa\int_0^\infty\left(\theta'+\frac{\sin\theta}{r}\right)^2r\,dr
-2\pi\kappa\int_0^\infty\sin\theta\,\theta'\,dr .
$$

The last integral is $[-\cos\theta]_0^\infty=-1-1=-2$, so its term contributes $+4\pi\kappa$ for every profile with these end values. The square is never negative. The minimum within this family is reached when it vanishes:

$$
r\theta'=-\sin\theta .
$$

Separating variables, $d\theta/\sin\theta=-dr/r$, and integrating from the circle where $\theta=\pi/2$, we get $\ln\tan(\theta/2)=-\ln(r/R)$, or

$$
\tan\frac\theta2=\frac Rr,\qquad
\cos\theta=\frac{1-\tan^2(\theta/2)}{1+\tan^2(\theta/2)}=\frac{r^2-R^2}{r^2+R^2}.
$$

The energy $4\pi\kappa$ does not contain $R$. This model has no preferred length, and for that reason the tail falls as a power of $r$ rather than exponentially. The enclosed fraction becomes

$$
f(r)=\frac12\left(1+\frac{r^2-R^2}{r^2+R^2}\right)=\frac{r^2}{r^2+R^2}.
$$

## Asymptotic radius and its first correction

Let $\epsilon=1-f$ be the missing fraction. Then $\epsilon=R^2/(r^2+R^2)$, and solving for $r$ gives

$$
r=R\sqrt{\frac1\epsilon-1}=\frac{R}{\sqrt\epsilon}\,(1-\epsilon)^{1/2}
=\frac{R}{\sqrt\epsilon}\left(1-\frac\epsilon2-\frac{\epsilon^2}8-\dots\right).
$$

The leading term can be read from the tail. Far out, the magnitude of the charge density is $R^2/(\pi r^4)$, and the amount beyond radius $r$ is

$$
\int_r^\infty\frac{R^2}{\pi s^4}\,2\pi s\,ds=\frac{R^2}{r^2}.
$$

Setting this equal to $0.01$ gives $r=10R$. The first correction multiplies by $1-0.005$ and gives $9.95R$. The next term is $-10R\times10^{-4}/8$, about $-10^{-4}R$. The closed form is

$$
r_{99}=\sqrt{99}\,R\approx9.95\,R .
$$

| Missing fraction | Leading $r/R$ | With first correction | Full $r/R$ |
|---|---|---|---|
| 0.5 | 1.41 | 1.06 | 1.00 |
| 0.1 | 3.16 | 3.00 | 3.00 |
| 0.01 | 10.00 | 9.95 | 9.95 |
| 0.001 | 31.62 | 31.61 | 31.61 |

Each further factor of ten in accuracy costs a factor of about $\sqrt{10}$ in radius.

The factor ten belongs to winding one. If the in-plane component turns $N$ times, $\Phi=N\varphi+\gamma$, then $|\nabla\Phi|^2=N^2/r^2$. The same completion of the square gives $r\theta'=-N\sin\theta$, hence $\tan(\theta/2)=(R/r)^N$. Since $f=\cos^2(\theta/2)=1/[1+\tan^2(\theta/2)]$,

$$
f=\frac1{1+(R/r)^{2N}},\qquad r_{99}=99^{1/(2N)}R .
$$

For $N=2$ this is $3.15R$. A steeper power law needs a much smaller disc.

## Numbers for a nanometre-sized texture

Take $R=4$ nm and $|\mathbf P|=70$ uC/cm2, rough values in the regime of PbTiO3/SrTiO3 superlattices. The ideal profile gives

$$
r_{99}=9.95\times4\ \text{nm}=39.8\ \text{nm}.
$$

At that rim $P_z=0.98\times70=68.6$ uC/cm2. The in-plane part is $70\sqrt{1-0.98^2}=13.9$ uC/cm2. The vertical component is within two percent of saturation, while the in-plane component is still a fifth of the full polarization. For uniform $|\mathbf P|$ the relative shortfall of $P_z$ is $1-\cos\theta=2(1-f)$, twice the missing fraction of the charge, so a map of $P_z$ shows directly how much charge has been collected. The in-plane component dies out more slowly: far out it falls as $1/r$, while the shortfall of $P_z$ falls as $1/r^2$.

This radius was also found directly from the vector field, by finite differences and quadrature. The magnitude $|\mathbf P|$ was deliberately reduced by up to 30 percent around a point on the circle $r=R$. The result was again 39.80 nm, with $P_z=0$ at 4.000 nm. On a square lattice of spacing 0.4 nm, the signed solid angles of the triangles inside this disc add up to a charge of $-0.99000$; shifting the lattice relative to the centre moves this value by about $10^{-5}$. For this prescribed smooth texture, counting the charge on a lattice does not alter the estimate.

## When anisotropy cuts the tail

A ferroelectric with a preferred polar axis charges energy for tilting away from it. The simplest description adds one term to the energy density:

$$
\frac\kappa2\left(|\nabla\mathbf u|^2+\frac{\sin^2\theta}{w^2}\right).
$$

The length $w$ sets the width of a domain wall. To see how serious the new term is, evaluate it on the ideal profile, where $\sin\theta=2rR/(r^2+R^2)$. Inside radius $r$, with $v=s^2$,

$$
E_{\rm a}=\frac{\pi\kappa}{w^2}\int_0^r\frac{4R^2s^3\,ds}{(s^2+R^2)^2}
=\frac{2\pi\kappa R^2}{w^2}\int_0^{r^2}\frac{v\,dv}{(v+R^2)^2}
=\frac{2\pi\kappa R^2}{w^2}\left[\ln\frac1\epsilon-f\right].
$$

The last step uses $1+r^2/R^2=1/\epsilon$. The logarithm grows without limit as the disc grows, so the ideal tail cannot survive in an infinite plane with any nonzero anisotropy of this kind. The gradient energy in the same disc is $4\pi\kappa f$, because the two gradient terms are equal on this profile and together give $-2\pi\kappa\int_0^r\sin\theta\,\theta'\,ds$. Take $w=1$ nm as an illustration. A straight wall of this model has $u_z=\tanh(x/w)$ and is about $2w$ across, here about five unit cells. This is wider than in PbTiO3, where calculated 180° walls are only one or two unit cells across, which would correspond to $w$ of roughly 0.2 to 0.4 nm. The ratio at $f=0.99$ is then

$$
\frac{E_{\rm a}}{E_{\rm g}}=\frac{R^2}{2w^2f}\left[\ln\frac1\epsilon-f\right]
=\frac{16}{1.98}\,(4.605-0.99)=29.2 .
$$

The neglected term is thus far larger than the one retained, and the profile must be found again.

There is a further difficulty. Stretching a texture by a factor $\lambda$ leaves its gradient energy unchanged but multiplies a finite anisotropy energy by $\lambda^2$. With these two terms alone the texture lowers its energy by shrinking. Some other interaction must hold its size. Here $R$ is simply imposed, and the profile outside it is relaxed; the slope may then jump at $r=R$. Varying $r(\theta'^2+\sin^2\theta/r^2+\sin^2\theta/w^2)$ with respect to $\theta$ gives

$$
\theta''+\frac{\theta'}r=\sin\theta\cos\theta\left(\frac1{r^2}+\frac1{w^2}\right),
\qquad \theta(R)=\frac\pi2,\quad\theta(\infty)=0 .
$$

The formula $f=(1+\cos\theta)/2$ still holds, so the 99 percent rim still has $\tan(\theta/2)=1/\sqrt{99}$.

## The narrow-wall limit and its first correction

Let $\delta=w/R\ll1$ and $\xi=(r-R)/w$. Through first order in $\delta$, the factor $1/r$ may be replaced by $1/R$, and the term $1/r^2$ is dropped because it is smaller than $1/w^2$ by $\delta^2$. The equation becomes

$$
\theta_{\xi\xi}+\delta\,\theta_\xi=\sin\theta\cos\theta .
$$

Multiply by $\theta_\xi$, and write $p=-\theta_\xi>0$:

$$
\frac{d}{d\xi}\left(\frac{p^2}2\right)+\delta p^2=\frac{d}{d\xi}\left(\frac{\sin^2\theta}2\right).
$$

Integrate from $\xi$ to infinity, where both $p$ and $\sin\theta$ vanish, and use $p\,d\xi=-d\theta$:

$$
p^2=\sin^2\theta+2\delta\int_\xi^\infty p^2\,d\xi'
=\sin^2\theta+2\delta\int_0^\theta p\,d\theta' .
$$

At leading order $p=\sin\theta$, the equation of a straight wall. Putting this into the small term gives $p^2\approx\sin^2\theta+2\delta(1-\cos\theta)$. Taking the root and then the reciprocal, each to first order,

$$
\frac1p\approx\frac1{\sin\theta}-\delta\,\frac{1-\cos\theta}{\sin^3\theta}.
$$

The distance to the rim is $\xi=\int_\theta^{\pi/2}d\theta'/p$. Use $t=\tan(\theta/2)$, for which $\sin\theta=2t/(1+t^2)$, $1-\cos\theta=2t^2/(1+t^2)$ and $d\theta=2\,dt/(1+t^2)$. The two integrands become $dt/t$ and $(1+t^2)\,dt/(2t)$. Integrating from $t$ to 1, with $L=\ln(1/t)$,

$$
\xi=L-\frac\delta2\left[L+\frac{1-t^2}2\right]+O(\delta^2).
$$

At the 99 percent rim $t^2=1/99$ and $L=\ln\sqrt{99}=2.30$. Restoring units,

$$
r_{99}=R+wL-\frac{w^2}{2R}\left[L+\frac{1-t^2}2\right]+O\!\left(\frac{w^3}{R^2}\right).
$$

The correction is negative because the term $\theta'/r$ makes the outer flank of a curved wall steeper than that of a straight one. For $R=4$ nm and $w=1$ nm the straight-wall part is $4+2.30=6.30$ nm. The correction is $-0.125\times(2.30+0.49)=-0.35$ nm, which gives 5.95 nm. Numerical solution of the full outer equation gives 6.03 nm. The first correction reduces the discrepancy from 0.27 nm to 0.08 nm, a remainder comparable with $w^3/R^2=0.06$ nm.

The disc now extends beyond the $P_z=0$ circle by a couple of wall parameters, not by a multiple of $R$.

## Between the two limits

In the far tail $\theta$ is small, and the right side of the outer equation is $\theta(1/r^2+1/w^2)$. The first term dominates while $r\ll w$, and there the scale-free tail persists. For the factor ten to hold, that region must reach past the 99 percent rim, so the condition is $w\gg10R$. Solving the outer equation with $R$ fixed at 4 nm gives:

| $w$ (nm) | $w/R$ | $r_{99}$ (nm) | $r_{99}/R$ |
|---|---|---|---|
| 1 | 0.25 | 6.03 | 1.51 |
| 10 | 2.5 | 16.2 | 4.04 |
| 40 | 10 | 28.6 | 7.15 |
| 400 | 100 | 39.2 | 9.80 |
| 4000 | 1000 | 39.8 | 9.95 |

At $w=10R$ the radius is still 28 percent below the ideal value. At $w=100R$ the shortfall is 1.5 percent.

## What this means for a real superlattice

PbTiO3/SrTiO3 superlattices can host polar skyrmions a few nanometres across, and their domain walls are narrow. Narrow walls give the profile a length scale, which the ideal model lacks. For the rough values used here, restoring it moves $r_{99}$ from about 40 nm to about 6 nm, a factor of 6.6. Within the continuum model a narrower wall strengthens the effect: for $w=0.5$ nm the narrow-wall formula gives about 5.1 nm. Once $w$ falls below the unit cell, about 0.4 nm, a smoothly rotating wall is no longer a safe assumption and the formula should not be used. Walls one or two cells across, as calculated for PbTiO3, lie at or below this limit. The model also keeps $|\mathbf P|$ fixed, whereas in a real wall the magnitude can drop strongly, so these radii show the trend and are not predictions for the material. Crowding matters as well. In a hexagonal array with centres 10 nm apart, again a rough figure, the ideal disc would contain 54 other centres. A disc reaching halfway to the nearest neighbour, 5 nm, would hold 61 percent of an ideal skyrmion's charge. Even the 6 nm disc passes that halfway point, so neither isolated-texture radius can be applied unchanged to such an array. A wall parameter of 1 nm spans only a few unit cells, which makes the continuum value of 6 nm an estimate.

Electrostatics restricts the helicity. In a column long enough that nothing varies along $z$, the bound charge is $-\nabla\cdot\mathbf P$ in the plane. For $\gamma=\pi/2$, the Bloch form, the in-plane polarization runs around the circles, and its divergence is zero if $|\mathbf P|$ is constant around each circle. For $\gamma=0$, the hedgehog form, it is radial, and Gauss's law gives $E_r=-P_r/(\varepsilon_0\varepsilon_b)$. At $r=R$, where $P_r=|\mathbf P|=0.70$ C/m2, a background permittivity $\varepsilon_b=10$ would give a field of magnitude 79 MV/cm, far above typical breakdown fields of oxides. An unscreened hedgehog column with this polarization is therefore not realistic, and an energy without electrostatics is unsuitable for it. The Bloch form avoids this volume charge, but a thin layer also has charges at its end faces, which are assumed here to be screened.

The ratio $r_{99}\approx10R$ is thus a property of the isolated, scale-free texture of winding one. For a measured or simulated texture with one centre and axial symmetry, whose polarization points straight down at the centre and straight up far away, the relation $f=(1+u_z)/2$ at the rim is the safer guide: the disc holds 99 percent when $u_z=0.98$ at its rim. If $u_z$ rises steadily outward, every larger disc holds more, whatever the rate of decay. If the tail overshoots and $u_z$ falls again, a larger disc can hold less, and the outermost crossing of 0.98 is the one to use. The numerical output below lists the inputs and the main computed values.

## Computed values

```
INPUTS (rough, PbTiO3/SrTiO3 superlattice regime)
radius parameter R = 4.0 nm
polarization magnitude P0 = 70 uC/cm2
lattice cell = 0.4 nm
wall parameter w = 1.0 nm
centre spacing = 10.0 nm
background relative permittivity = 10
IDEAL BELAVIN-POLYAKOV SKYRMION
total charge, winding one = -1.00000
radius where P_z = 0: 4.000 nm
charge fraction inside 1 R = 0.50000
charge fraction inside 2 R = 0.80000
charge fraction inside 3 R = 0.90000
charge fraction inside 5 R = 0.96154
charge fraction inside 10 R = 0.99010
radius for 90 percent = 12.00 nm = 3.000 R
radius for 99 percent = 39.80 nm = 9.950 R
radius for 99.9 percent = 126.4 nm = 31.61 R
u_z at the 99 percent rim = 0.9800
tilt from z at that rim = 11.48 degrees
P_z at that rim, uniform |P| = 68.6 uC/cm2
in-plane P at that rim, uniform |P| = 13.9 uC/cm2
total charge, winding two = -2.00000
99 percent radius, winding two = 3.154 R
NEGLECTED EFFECTS
lattice charge inside r99 = -0.99000
anisotropy/gradient energy inside r99 = 29.2
relaxed r99 for w = 1 nm: 6.03 nm = 1.506 R
relaxed r99 for w = 10 nm: 16.18 nm = 4.044 R
relaxed r99 for w = 40 nm: 28.61 nm = 7.152 R
relaxed r99 for w = 400 nm: 39.20 nm = 9.799 R
relaxed r99 for w = 4000 nm: 39.79 nm = 9.947 R
straight-wall estimate for w = 1 nm: 6.30 nm
ideal r99 / relaxed r99 at w = 1 nm: 6.61
other centres inside ideal r99 = 54
ideal fraction inside half the spacing = 0.610
hedgehog internal field at r = R: 79 MV/cm
```
